# The Smallest Hermitian Perturbation That Makes an Approximate Eigenpair Exact: a program that tests the result

```python
"""
Result under test: for Hermitian A, unit vector x and real theta, with
residual r = A x - theta x, the smallest Hermitian E obeying
(A + E) x = theta x has spectral norm |r|, and a rank-two E attains it.
Symbols: delta = x^H r (real), s = r - delta x, sigma = |s|, rho = |r|.
Energies are in eV and lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import null_space
from scipy.optimize import minimize_scalar


def spectral_norm(matrix):
    return np.linalg.norm(matrix, 2)


def split_residual(A, x, theta):
    r = A @ x - theta * x
    delta = np.vdot(x, r).real
    s = r - delta * x
    return r, delta, s, np.linalg.norm(s), np.linalg.norm(r)


def smallest_perturbation(A, x, theta):
    r, delta, s, sigma, rho = split_residual(A, x, theta)
    E = delta * np.outer(x, x.conj())
    if sigma > 1e-13 * max(1.0, abs(delta)):
        E = E + np.outer(s, x.conj()) + np.outer(x, s.conj())
        E = E - delta * np.outer(s, s.conj()) / sigma**2
    return -E


def simple_perturbation(A, x, theta):
    """Admissible, but with no component on the complement of x."""
    r, delta, s, sigma, rho = split_residual(A, x, theta)
    return -(np.outer(r, x.conj()) + np.outer(x, r.conj())
             - delta * np.outer(x, x.conj()))


def show(label, values, unit, digits=4):
    rounded = np.round(np.atleast_1d(values), digits) + 0.0
    text = " ".join(f"{v:.{digits}f}" for v in rounded)
    print(f"{label}: {text} {unit}".rstrip())


# Random complex Hermitian matrices, theta not a Rayleigh quotient
rng = np.random.default_rng(4)
for trial in range(30):
    n = 6
    M = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    A = (M + M.conj().T) / 2
    x = rng.normal(size=n) + 1j * rng.normal(size=n)
    x /= np.linalg.norm(x)
    theta = rng.normal()
    r, delta, s, sigma, rho = split_residual(A, x, theta)
    E = smallest_perturbation(A, x, theta)
    assert np.allclose(E, E.conj().T, atol=1e-12)
    assert np.allclose((A + E) @ x, theta * x, atol=1e-11)
    assert abs(spectral_norm(E) - rho) < 1e-10
    assert np.linalg.matrix_rank(E, tol=1e-9) == 2
    for sign in (1, -1):
        v = x + sign * r / rho
        assert np.allclose(E @ v, -sign * rho * v, atol=1e-10)
    c = delta / rho
    closed = -(np.outer(r, x.conj()) + np.outer(x, r.conj())
               - c * (rho * np.outer(x, x.conj())
                      + np.outer(r, r.conj()) / rho)) / (1 - c**2)
    assert np.allclose(closed, E, atol=1e-9)
    B = simple_perturbation(A, x, theta)
    assert np.allclose((A + B) @ x, theta * x, atol=1e-11)
    B_formula = (abs(delta) + np.sqrt(delta**2 + 4 * sigma**2)) / 2
    assert abs(spectral_norm(B) - B_formula) < 1e-10
    assert abs(np.linalg.norm(B)
               - np.sqrt(delta**2 + 2 * sigma**2)) < 1e-10
    assert abs(np.linalg.norm(E) - np.sqrt(2) * rho) < 1e-10
    nearest = np.min(abs(np.linalg.eigvalsh(A) - theta))
    assert nearest <= rho + 1e-12

# Residual parallel to x: the perturbation constructed here has rank one
D = np.diag([1.0, 2.0, 4.0])
e0 = np.array([1.0, 0.0, 0.0])
E = smallest_perturbation(D, e0, 0.7)
assert np.linalg.matrix_rank(E, tol=1e-9) == 1
assert abs(spectral_norm(E) - 0.3) < 1e-12
assert np.allclose((D + E) @ e0, 0.7 * e0)

# The eigenvalue bound is attained by a two-level matrix
two_level = np.array([[0.0, 0.5], [0.5, 0.0]])
first = np.array([1.0, 0.0])
rho_two = split_residual(two_level, first, 0.0)[4]
gap_two = np.min(abs(np.linalg.eigvalsh(two_level)))
assert abs(gap_two - rho_two) < 1e-12

# Three-level worked example
hartree = const.physical_constants["Hartree energy in eV"][0]
H = np.array([[0.0, -1.0, 0.0], [-1.0, 1.0, -1.0], [0.0, -1.0, 3.0]])
x = np.array([2.0, 1.0, 0.0])
x /= np.linalg.norm(x)
print("THREE-LEVEL MODEL")
for i in range(3):
    show(f"H row {i + 1}", H[i], "eV", 1)
show("trial vector x", x, "")
show("H x", H @ x, "eV")
show("eigenvalues of H", np.linalg.eigvalsh(H), "eV")
rayleigh = x @ H @ x

for name, theta in (("Rayleigh", rayleigh), ("Shifted", -1.0)):
    r, delta, s, sigma, rho = split_residual(H, x, theta)
    E = smallest_perturbation(H, x, theta)
    B = simple_perturbation(H, x, theta)
    repaired = np.linalg.eigvalsh(H + E)
    assert np.min(abs(repaired - theta)) < 1e-12

    # Scan a grid of real symmetric blocks, in the basis Q, for admissible E
    Q = null_space(x[None, :])
    ticks = np.linspace(-1.2, 1.2, 41)
    a, b, d = np.meshgrid(ticks, ticks, ticks, indexing="ij")
    K = np.stack([a.ravel(), b.ravel(), b.ravel(), d.ravel()], axis=1)
    K = K.reshape(-1, 2, 2)
    candidates = B + Q @ K @ Q.T
    norms = np.max(abs(np.linalg.eigvalsh(candidates)), axis=1)
    assert norms.min() >= rho - 1e-12
    assert norms.min() <= rho + 0.06  # largest possible grid offset

    # Free diagonal entry k in the plane of x and s
    def plane_norm(k):
        return spectral_norm(np.array([[delta, sigma], [sigma, k]]))
    best = minimize_scalar(plane_norm, bounds=(-3, 3), method="bounded",
                           options={"xatol": 1e-9, "maxiter": 500})
    assert abs(best.x + delta) < 1e-5
    assert abs(best.fun - rho) < 1e-5

    # Freedom outside the plane, and none in its coupling to the plane
    q = np.cross(x, s / sigma)
    for fraction in (-1.0, 0.5, 1.0):
        other = E + fraction * rho * np.outer(q, q)
        assert np.allclose((H + other) @ x, theta * x)
        assert abs(spectral_norm(other) - rho) < 1e-12
    assert spectral_norm(E + 1.1 * rho * np.outer(q, q)) > 1.05 * rho
    coupling = 0.1 * (np.outer(q, s) + np.outer(s, q)) / sigma
    assert np.allclose((H + E + coupling) @ x, theta * x)
    assert spectral_norm(E + coupling) > rho + 1e-4

    print(f"{name} case")
    show("theta", theta, "eV")
    show("residual r", r, "eV")
    show("delta, sigma", [delta, sigma], "eV")
    show("residual norm rho", rho, "eV")
    show("rho converted", rho / hartree, "hartree", 5)
    for i in range(3):
        show(f"E0 row {i + 1}", E[i], "eV")
    show("eigenvalues of E0", np.linalg.eigvalsh(E), "eV")
    show("eigenvalues of H+E0", repaired, "eV")
    show("smallest norm in scan", norms.min(), "eV")
    show("distance to nearest eigenvalue of H",
         np.min(abs(np.linalg.eigvalsh(H) - theta)), "eV")
    if name == "Shifted":
        R1 = -np.outer(r, r) / delta
        assert np.allclose((H + R1) @ x, theta * x)
        assert abs(spectral_norm(R1) - rho**2 / abs(delta)) < 1e-12
        assert spectral_norm(B) > rho and spectral_norm(R1) > rho
        show("spectral norm, k=0 choice", spectral_norm(B), "eV")
        show("spectral norm, rank-one choice", spectral_norm(R1), "eV")
        show("Frobenius norms, k=0 and E0",
             [np.linalg.norm(B), np.linalg.norm(E)], "eV")

# Electron in a harmonic well; matrix stored in single precision
spacing, half_width, stiffness = 0.1, 8.0, 1.0
points = int(round(2 * half_width / spacing)) + 1
position = np.linspace(-half_width, half_width, points)
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e20
hop = kinetic / spacing**2
well = (np.diag(2 * hop + 0.5 * stiffness * position**2)
        - hop * np.eye(points, k=1) - hop * np.eye(points, k=-1))
stored32 = well.astype(np.float32)
stored = stored32.astype(np.float64)
storage_error = spectral_norm(stored - well)

energies, vectors = np.linalg.eigh(stored)
theta, x = energies[0], vectors[:, 0] / np.linalg.norm(vectors[:, 0])
rho_stored = split_residual(stored, x, theta)[4]
rho_full = split_residual(well, x, theta)[4]
assert rho_stored < 1e-9
assert rho_full <= storage_error + 1e-9
assert rho_full > 1000 * rho_stored

# Round the pair itself and evaluate its residual in single precision
x32, theta32 = x.astype(np.float32), np.float32(theta)
r32 = stored32 @ x32 - theta32 * x32
assert r32.dtype == np.float32
x_wide, theta_wide = x32.astype(np.float64), float(theta32)
length = np.linalg.norm(x_wide)
evaluated = np.linalg.norm(r32.astype(np.float64)) / length
r_wide = stored @ x_wide - theta_wide * x_wide
evaluation_error = np.linalg.norm(r32 - r_wide) / length
# At most three nonzero products per row, their sums and a subtraction
unit_roundoff = 2.0**-24
error_bound = 6 * unit_roundoff * np.linalg.norm(
    abs(stored) @ abs(x_wide) + abs(theta_wide) * abs(x_wide)) / length
assert evaluation_error <= error_bound
x_unit = x_wide / length
rho_rounded = split_residual(well, x_unit, theta_wide)[4]
guarantee = evaluated + error_bound + storage_error
assert rho_rounded <= guarantee
E = smallest_perturbation(well, x_unit, theta_wide)
assert abs(spectral_norm(E) / rho_rounded - 1) < 1e-6
assert np.min(abs(np.linalg.eigvalsh(well + E) - theta_wide)) < 1e-9

print("HARMONIC WELL, SINGLE-PRECISION STORAGE")
print(f"grid: {points} points, spacing {spacing} angstrom")
print(f"half width: {half_width} angstrom")
print(f"stiffness: {stiffness} eV/angstrom^2")
show("ground energy of stored matrix", theta, "eV", 5)
print(f"storage error eta: {storage_error:.3e} eV")
print(f"residual, stored matrix: {rho_stored:.1e} eV")
print(f"residual, double-precision matrix: {rho_full:.3e} eV")
print(f"rounded pair, residual in single: {evaluated:.3e} eV")
print(f"its evaluation error: {evaluation_error:.3e} eV")
print(f"bound on evaluation error: {error_bound:.3e} eV")
print(f"rounded pair, true backward error: {rho_rounded:.3e} eV")
print(f"guaranteed upper bound: {guarantee:.3e} eV")
print("all good")
```

Running it gives:

```
THREE-LEVEL MODEL
H row 1: 0.0 -1.0 0.0 eV
H row 2: -1.0 1.0 -1.0 eV
H row 3: 0.0 -1.0 3.0 eV
trial vector x: 0.8944 0.4472 0.0000
H x: -0.4472 -0.4472 -0.4472 eV
eigenvalues of H: -0.6996 1.2391 3.4605 eV
Rayleigh case
theta: -0.6000 eV
residual r: 0.0894 -0.1789 -0.4472 eV
delta, sigma: 0.0000 0.4899 eV
residual norm rho: 0.4899 eV
rho converted: 0.01800 hartree
E0 row 1: -0.1600 0.1200 0.4000 eV
E0 row 2: 0.1200 0.1600 0.2000 eV
E0 row 3: 0.4000 0.2000 0.0000 eV
eigenvalues of E0: -0.4899 0.0000 0.4899 eV
eigenvalues of H+E0: -0.6000 1.1642 3.4358 eV
smallest norm in scan: 0.4899 eV
distance to nearest eigenvalue of H: 0.0996 eV
Shifted case
theta: -1.0000 eV
residual r: 0.4472 0.0000 -0.4472 eV
delta, sigma: 0.4000 0.4899 eV
residual norm rho: 0.6325 eV
rho converted: 0.02324 hartree
E0 row 1: -0.4667 -0.0667 0.3333 eV
E0 row 2: -0.0667 0.1333 0.3333 eV
E0 row 3: 0.3333 0.3333 0.3333 eV
eigenvalues of E0: -0.6325 0.0000 0.6325 eV
eigenvalues of H+E0: -1.0000 1.3820 3.6180 eV
smallest norm in scan: 0.6328 eV
distance to nearest eigenvalue of H: 0.3004 eV
spectral norm, k=0 choice: 0.7292 eV
spectral norm, rank-one choice: 1.0000 eV
Frobenius norms, k=0 and E0: 0.8000 0.8944 eV
HARMONIC WELL, SINGLE-PRECISION STORAGE
grid: 161 points, spacing 0.1 angstrom
half width: 8.0 angstrom
stiffness: 1.0 eV/angstrom^2
ground energy of stored matrix: 1.37992 eV
storage error eta: 3.933e-05 eV
residual, stored matrix: 6.2e-13 eV
residual, double-precision matrix: 2.704e-05 eV
rounded pair, residual in single: 3.255e-05 eV
its evaluation error: 2.416e-05 eV
bound on evaluation error: 5.455e-04 eV
rounded pair, true backward error: 3.274e-05 eV
guaranteed upper bound: 6.174e-04 eV
all good
```
